# Transferred sheet charge in polar superlattices with a pinned interface potential: test program

```python
"""
Charge transfer in a superlattice with alternating polar interfaces.

Result under test: layers of equal thickness d and permittivities eps_a, eps_b
have interfaces with fixed charge +sigma0 and -sigma0 in turn, and zero average
field. If the interface potential difference is pinned at V_p, the transferred
sheet charge is
    sigma = 0                       for d <= d_c
    sigma = sigma0 * (1 - d_c / d)  for d >  d_c
    d_c   = (eps_a + eps_b) * V_p / sigma0.

Layer a is the narrow-gap well, layer b the wide-gap barrier. The positive
interface is at z = 0 and the negative one at z = d. SI units are used inside,
except that single-particle energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

q = const.e
hbar = const.hbar
m0 = const.m_e
nm = 1e-9
uC_cm2 = 1e-2        # C/m2 in one uC/cm2
MV_cm = 1e8          # V/m in one MV/cm

# Round model inputs, rough regime of GaN/AlGaN with low Al content
rel_a, rel_b = 10.0, 9.5
eps_a, eps_b = rel_a * const.epsilon_0, rel_b * const.epsilon_0
sigma0 = 1.5 * uC_cm2
V_p = 3.4                          # V; equals the well gap in eV
mass_e, mass_h = 0.2, 1.5          # in electron masses
step_c, step_v = 0.30, 0.15        # band offsets of the barrier, eV
temperature = 300.0
breakdown = 3.0 * MV_cm
e31, e33 = -0.5, 1.0               # piezoelectric constants, C/m2
C13, C33 = 100e9, 400e9            # elastic constants, Pa
misfit = 0.005                     # in-plane strain between the layers


def integrate_gauss(charge, eps, h):
    """Potential at nodes and field on links of a neutral periodic cell.

    charge is the sheet charge at each node; eps belongs to the link on the
    right of the node. The free constant in D makes the average field zero.
    """
    flux = np.cumsum(charge)
    flux = flux - np.sum(flux / eps) / np.sum(1 / eps)
    field = flux / eps
    phi = np.concatenate(([0.0], -np.cumsum(field[:-1]) * h))
    return phi, field


def sheet_cell(net_charge, d, ea, eb, points=100):
    """Interface potential difference and field energy per area of one period."""
    h = d / points
    eps = np.repeat([ea, eb], points)
    charge = np.zeros(2 * points)
    charge[0], charge[points] = net_charge, -net_charge
    phi, field = integrate_gauss(charge, eps, h)
    return phi[0] - phi[points], 0.5 * np.sum(eps * field**2) * h


def critical_thickness(ea, eb):
    return (ea + eb) * V_p / sigma0


def ideal_share(d, ea, eb):
    """Transferred charge divided by sigma0, from the derived law."""
    return max(0.0, 1 - critical_thickness(ea, eb) / d)


# Threshold and transfer from the integrated field, without the derived law
for ea, eb in ((eps_a, eps_b), (25 * const.epsilon_0, 4 * const.epsilon_0)):
    d_formula = critical_thickness(ea, eb)
    d_search = brentq(lambda d: sheet_cell(sigma0, d, ea, eb)[0] - V_p,
                      0.1 * d_formula, 10 * d_formula, xtol=1e-16)
    assert abs(d_search / d_formula - 1) < 1e-6
    for ratio in (0.5, 0.9, 1.2, 2.0, 5.0):
        d = ratio * d_formula

        def energy(share):
            stored = sheet_cell((1 - share) * sigma0, d, ea, eb)[1]
            return (stored + share * sigma0 * V_p) / (sigma0 * V_p)

        best = minimize_scalar(energy, bounds=(0, 1), method="bounded",
                               options={"xatol": 1e-9, "maxiter": 500}).x
        assert abs(best - ideal_share(d, ea, eb)) < 1e-5


def bound_levels(potential, mass, h, count=4):
    """Lowest levels (eV) and node probabilities in a potential given in eV."""
    hop = hbar**2 / (2 * mass * m0 * h**2 * q)
    levels, waves = eigh_tridiagonal(
        potential + 2 * hop, -hop * np.ones(len(potential) - 1),
        select="i", select_range=(0, count - 1))
    return levels, waves**2


def fill_levels(levels, density, mass):
    """Zero-temperature chemical potential and occupation of 2D subbands."""
    states = mass * m0 * q / (np.pi * hbar**2)    # per eV and m2, with spin
    for used in range(1, len(levels) + 1):
        mu = (density / states + np.sum(levels[:used])) / used
        if used == len(levels) or mu <= levels[used]:
            break
    return mu, states * np.maximum(mu - levels, 0)


def carrier_state(share, d, mass_factor=1.0, spacing=0.2 * nm):
    """Self-consistent Hartree state at a given transferred charge."""
    points = int(round(d / spacing))
    h = d / points
    eps = np.repeat([eps_a, eps_b], points)
    barrier = np.zeros(2 * points)
    barrier[points + 1:] = 1.0
    barrier[[0, points]] = 0.5
    fixed = np.zeros(2 * points)
    fixed[0], fixed[points] = sigma0, -sigma0
    moving = -share * fixed
    density = share * sigma0 / q
    me, mh = mass_e * mass_factor, mass_h * mass_factor
    converged = False
    for _ in range(400):
        phi, _field = integrate_gauss(fixed + moving, eps, h)
        # the electron cell is rolled so that its interface lies at the centre
        lev_e, prob_e = bound_levels(
            np.roll(-phi + step_c * barrier, points), me, h)
        lev_h, prob_h = bound_levels(phi + step_v * barrier, mh, h)
        mu_e, occ_e = fill_levels(lev_e, density, me)
        mu_h, occ_h = fill_levels(lev_h, density, mh)
        new = q * (prob_h @ occ_h - np.roll(prob_e @ occ_e, points))
        if np.sum(np.abs(new - moving)) < 1e-5 * sigma0:
            converged = True
            break
        moving = moving + 0.3 * (new - moving)
    assert converged
    voltage = phi[0] - phi[points]
    return {"pair": mu_e + mu_h + V_p, "voltage": voltage,
            "conf_e": lev_e[0], "conf_h": lev_h[0] + voltage,
            "fill_e": mu_e - lev_e[0], "fill_h": mu_h - lev_h[0]}


def equilibrium(d, mass_factor=1.0, spacing=0.2 * nm):
    """Transferred share at which moving one more pair costs no energy."""
    guess = ideal_share(d, eps_a, eps_b)
    share = brentq(
        lambda x: carrier_state(x, d, mass_factor, spacing)["pair"],
        guess - 0.2, guess + 0.1, xtol=1e-5)
    return share, carrier_state(share, d, mass_factor, spacing)


d_c = critical_thickness(eps_a, eps_b)
E_c = sigma0 / (eps_a + eps_b)

# Level solver against the even ground state of a V-shaped well
grid_h = 0.1 * nm
z = np.arange(-300, 301) * grid_h
numeric = bound_levels(E_c * np.abs(z), mass_e, grid_h)[0][0]
airy = (-ai_zeros(1)[1][0]
        * (hbar**2 * (q * E_c)**2 / (2 * mass_e * m0))**(1 / 3) / q)
assert abs(numeric / airy - 1) < 5e-3    # grid error at the kink

# Threshold for the first confined pair
first = carrier_state(0.0, d_c)
d_c_conf = d_c * (1 + (first["conf_e"] + first["conf_h"]) / V_p)
assert abs(carrier_state(0.0, d_c_conf)["pair"]) < 3e-3    # eV, grid error

# Extended carriers: near pinning, and approach to the ideal law
d_main, d_thick = 80 * nm, 160 * nm
share_main, state_main = equilibrium(d_main)
share_thick, state_thick = equilibrium(d_thick)
share_heavy, state_heavy = equilibrium(d_main, 8.0, 0.1 * nm)
ideal_main = ideal_share(d_main, eps_a, eps_b)
ideal_thick = ideal_share(d_thick, eps_a, eps_b)
bare_main = sheet_cell(sigma0, d_main, eps_a, eps_b)[0]
bare_thick = sheet_cell(sigma0, d_thick, eps_a, eps_b)[0]
assert 0 < ideal_main - share_main < 0.1
assert 0 < ideal_thick - share_thick < 0.1
assert abs(ideal_main - share_heavy) < 0.7 * abs(ideal_main - share_main)
assert (abs(state_thick["voltage"] - state_main["voltage"])
        < 0.05 * (bare_thick - bare_main))

# Interband tunnelling exponent in a uniform field, from a two-band dispersion.
# Both bands have twice the reduced mass of mass_e and mass_h, about 0.35 m0;
# matching the electron mass of 0.2 m0 instead would give about 130.
reduced = m0 * mass_e * mass_h / (mass_e + mass_h)
gap = q * V_p


def tunnel_exponent(field):
    # u is the energy from midgap in units of half the gap
    area = quad(lambda u: np.sqrt(max(0.0, 1 - u * u)), -1, 1)[0]
    return 2 * np.sqrt(reduced * gap) / hbar * gap / (2 * q * field) * area


closed = np.pi * np.sqrt(reduced) * gap**1.5 / (2 * hbar * q * E_c)
assert abs(tunnel_exponent(E_c) / closed - 1) < 1e-6


def piezo_polarization(in_plane, field):
    """Polarization from strain in a layer free to expand along its axis."""
    axial = (e33 * field - 2 * C13 * in_plane) / C33
    return 2 * e31 * in_plane + e33 * axial


extra_eps = piezo_polarization(0.0, E_c) / E_c
piezo_rise = 2 * extra_eps / (eps_a + eps_b)
strain_charge = abs(piezo_polarization(misfit, 0.0))
sigma0_relaxed = sigma0 - strain_charge
d_c_relaxed = (eps_a + eps_b) * V_p / sigma0_relaxed


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Relative permittivities a, b", f"{rel_a:.1f}, {rel_b:.1f}")
show("Polar charge sigma0", f"{sigma0 / uC_cm2:.2f}", "uC/cm2")
show("sigma0/e", f"{sigma0 / q * 1e-4:.3e}", "cm^-2")
show("Pinned potential difference V_p", f"{V_p:.2f}", "V")
show("Critical thickness d_c", f"{d_c / nm:.2f}", "nm")
show("Threshold field", f"{E_c / MV_cm:.3f}", "MV/cm")
for d in np.array([20, 40, 60, 80, 160]) * nm:
    share = ideal_share(d, eps_a, eps_b)
    volt, _ = sheet_cell((1 - share) * sigma0, d, eps_a, eps_b)
    print(f"d={d / nm:.0f} nm: sigma={share * sigma0 / uC_cm2:.3f} uC/cm2, "
          f"V={volt:.3f} V, E={volt / d / MV_cm:.3f} MV/cm")
show("80 nm: ideal sigma/sigma0", f"{ideal_main:.4f}")
show("80 nm: ideal sigma/e", f"{ideal_main * sigma0 / q * 1e-4:.3e}", "cm^-2")
show("80 nm: V without transfer", f"{bare_main:.3f}", "V")
show("160 nm: V without transfer", f"{bare_thick:.3f}", "V")
show("80 nm: sigma gain if V_p is 0.1 V lower",
     f"{(eps_a + eps_b) * 0.1 / d_main / uC_cm2:.4f}", "uC/cm2")
show("Masses e, h", f"{mass_e:.1f}, {mass_h:.1f}", "m0")
show("Barrier offsets e, h", f"{step_c:.2f}, {step_v:.2f}", "eV")
show("Threshold confinement, electron", f"{first['conf_e']:.3f}", "eV")
show("Threshold confinement, hole", f"{first['conf_h']:.3f}", "eV")
show("d_c with confinement", f"{d_c_conf / nm:.1f}", "nm")
for name, share, state in (("80 nm", share_main, state_main),
                           ("160 nm", share_thick, state_thick),
                           ("80 nm, masses x8", share_heavy, state_heavy)):
    print(f"Self-consistent {name}: sigma={share * sigma0 / uC_cm2:.3f} "
          f"uC/cm2, share={share:.3f}, V={state['voltage']:.3f} V")
show("80 nm: electron filling energy", f"{state_main['fill_e']:.4f}", "eV")
show("80 nm: hole filling energy", f"{state_main['fill_h']:.4f}", "eV")
show("Temperature", f"{temperature:.0f}", "K")
show("Thermal energy", f"{const.k * temperature / q:.4f}", "eV")
show("Rough breakdown field", f"{breakdown / MV_cm:.1f}", "MV/cm")
show("Threshold field / breakdown field", f"{E_c / breakdown:.3f}")
show("Tunnelling exponent at threshold", f"{tunnel_exponent(E_c):.1f}")
show("Piezo constants e31, e33", f"{e31:.1f}, {e33:.1f}", "C/m2")
show("Elastic C13, C33", f"{C13 / 1e9:.0f}, {C33 / 1e9:.0f}", "GPa")
show("Piezo rise of eps sum and d_c", f"{100 * piezo_rise:.2f}", "%")
show("Misfit strain", f"{100 * misfit:.2f}", "%")
show("Strain part of sigma0", f"{strain_charge / uC_cm2:.3f}", "uC/cm2")
show("d_c without the strain part", f"{d_c_relaxed / nm:.1f}", "nm")
show("80 nm: sigma without the strain part",
     f"{max(0, sigma0_relaxed * (1 - d_c_relaxed / d_main)) / uC_cm2:.3f}",
     "uC/cm2")
print("all good")
```

It prints:

```
Relative permittivities a, b: 10.0, 9.5
Polar charge sigma0: 1.50 uC/cm2
sigma0/e: 9.362e+12 cm^-2
Pinned potential difference V_p: 3.40 V
Critical thickness d_c: 39.14 nm
Threshold field: 0.869 MV/cm
d=20 nm: sigma=0.000 uC/cm2, V=1.738 V, E=0.869 MV/cm
d=40 nm: sigma=0.032 uC/cm2, V=3.400 V, E=0.850 MV/cm
d=60 nm: sigma=0.522 uC/cm2, V=3.400 V, E=0.567 MV/cm
d=80 nm: sigma=0.766 uC/cm2, V=3.400 V, E=0.425 MV/cm
d=160 nm: sigma=1.133 uC/cm2, V=3.400 V, E=0.212 MV/cm
80 nm: ideal sigma/sigma0: 0.5108
80 nm: ideal sigma/e: 4.782e+12 cm^-2
80 nm: V without transfer: 6.950 V
160 nm: V without transfer: 13.900 V
80 nm: sigma gain if V_p is 0.1 V lower: 0.0216 uC/cm2
Masses e, h: 0.2, 1.5 m0
Barrier offsets e, h: 0.30, 0.15 eV
Threshold confinement, electron: 0.192 eV
Threshold confinement, hole: 0.098 eV
d_c with confinement: 42.5 nm
Self-consistent 80 nm: sigma=0.707 uC/cm2, share=0.472, V=3.754 V
Self-consistent 160 nm: sigma=1.105 uC/cm2, share=0.737, V=3.791 V
Self-consistent 80 nm, masses x8: sigma=0.738 uC/cm2, share=0.492, V=3.581 V
80 nm: electron filling energy: 0.0528 eV
80 nm: hole filling energy: 0.0070 eV
Temperature: 300 K
Thermal energy: 0.0259 eV
Rough breakdown field: 3.0 MV/cm
Threshold field / breakdown field: 0.290
Tunnelling exponent at threshold: 172.5
Piezo constants e31, e33: -0.5, 1.0 C/m2
Elastic C13, C33: 100, 400 GPa
Piezo rise of eps sum and d_c: 2.90 %
Misfit strain: 0.50 %
Strain part of sigma0: 0.750 uC/cm2
d_c without the strain part: 78.3 nm
80 nm: sigma without the strain part: 0.016 uC/cm2
all good
```
